# Rotation eigenvalues and the charge of two-band Weyl nodes

Two energy bands of a crystal cross at a point $\mathbf k_0$ on an $n$-fold rotation axis, with $n=2,3,4$ or $6$. The problem is to find what the rotation eigenvalues of the two bands say about the topological charge of the crossing.

**Setting.** The axis is $z$, and $\mathbf q=\mathbf k-\mathbf k_0$. All other bands are separated from the pair by a gap near $\mathbf k_0$, so the pair is described by a smooth $2\times2$ Hamiltonian $H(\mathbf q)$ in a fixed basis of the two states at $\mathbf k_0$. Let $R$ be the counterclockwise rotation by $2\pi/n$ and $U$ the unitary matrix that represents it on the pair. Symmetry means

$$U H(\mathbf q)U^\dagger=H(R\mathbf q).$$

The two bands have different slopes along the axis. Just above the crossing ($q_z>0$), call the upper band $a$ and the lower one $b$. Their eigenvalues under $U$ are $u_a$ and $u_b$. In the basis $(a,b)$,

$$H=d_0+\begin{pmatrix} g & h^*\\ h & -g\end{pmatrix},\qquad g=vq_z+\dots,\quad v>0 .$$

Here $d_0$ and $g$ are real and $h=\langle b|H|a\rangle$ is complex. The term $d_0$ shifts both energies equally and leaves the eigenvectors unchanged.

The charge $\chi$ is the outward Berry flux of the lower band through a small sphere around the node, divided by $2\pi$. The Berry connection is $\mathbf A=i\langle u|\nabla u\rangle$.

## (a) What does the rotation demand of $g$ and $h$, and when is the crossing protected?

**Solution.** Applying $C_n$ $n$ times is a full turn, which gives $+1$ without spin and $-1$ with spin, for both bands alike. Hence $(u_b/u_a)^n=1$, and we may write

$$\frac{u_b}{u_a}=e^{2\pi iJ/n},\qquad J=0,1,\dots,n-1 .$$

On a screw axis both eigenvalues carry an extra phase that depends on $k_z$. It is common to the two bands and cancels in the ratio.

Since $U=\mathrm{diag}(u_a,u_b)$, the lower left element of $UHU^\dagger$ is $u_bu_a^*h$. With $|u_a|=1$ we have $u_a^*=1/u_a$, so

$$h(R\mathbf q)=e^{2\pi iJ/n}h(\mathbf q),\qquad g(R\mathbf q)=g(\mathbf q).$$

On the axis $R\mathbf q=\mathbf q$, and the first condition reads $(1-e^{2\pi iJ/n})h=0$. If $J\neq0$, then $h=0$ on the whole axis. The energies there are $d_0\pm g$, and they cross where $g$ changes sign.

If $J=0$, there is no constraint. A crossing would need $g$, $\mathrm{Re}\,h$ and $\mathrm{Im}\,h$ to vanish together while $q_z$ alone can be varied, so in general it is avoided. From here on $J\ne0$.

## (b) Express $\chi$ through the behaviour of $h$ alone.

**Solution.** Let $d=\sqrt{g^2+|h|^2}$, which is positive everywhere on the sphere. The lower state has energy $d_0-d$ and can be written in two ways:

$$u_N=\frac{1}{\sqrt{2d(d+g)}}\begin{pmatrix}-h^*\\ d+g\end{pmatrix},\qquad
u_S=\frac{1}{\sqrt{2d(d-g)}}\begin{pmatrix}g-d\\ h\end{pmatrix}.$$

To check $u_N$, apply the traceless part of $H$ to $(-h^*,\,d+g)$. The first row gives $-gh^*+h^*(d+g)=dh^*$, which is $-d$ times $-h^*$. The second gives $-|h|^2-g(d+g)=-d^2-gd=-d(d+g)$. For $u_S$ the rows give $g(g-d)+|h|^2=d^2-gd=-d(g-d)$ and $h(g-d)-gh=-dh$.

The form $u_N$ is smooth where $g\ge0$, because $d+g>0$ there, and $u_S$ is smooth where $g\le0$. The regions meet on the curve $g=0$. No term linear in $q_x,q_y$ is invariant under $R$, so $g=0$ means $q_z=O(\rho^2)$, with $\rho$ the distance from the axis. On a small sphere this is a single loop around the axis, close to the equator.

The two forms differ by a phase. Using $|h|=\sqrt{(d-g)(d+g)}$, multiply $u_N$ by $h/|h|$:

$$\frac{h}{|h|}u_N=\frac1{\sqrt{2d}}\begin{pmatrix}-\sqrt{d-g}\\ \sqrt{d+g}\;h/|h|\end{pmatrix}=u_S .$$

With $h/|h|=e^{i\eta}$, the connections obey $\mathbf A_S=\mathbf A_N+i(i\nabla\eta)=\mathbf A_N-\nabla\eta$.

Now apply Stokes' theorem to each region with the outward normal. The upper region has the loop as its boundary, run counterclockwise as seen from above; the lower region has it run clockwise. Therefore

$$2\pi\chi=\oint\mathbf A_N\cdot d\mathbf l-\oint\mathbf A_S\cdot d\mathbf l=\oint\nabla\eta\cdot d\mathbf l=2\pi W .$$

The charge equals the winding number $W$ of $h$ around the axis. For $H=+\mathbf k\cdot\boldsymbol\sigma$, $h=k_x+ik_y$ and $\chi=+1$, which fixes the sign convention.

## (c) What does the eigenvalue ratio fix without any expansion in $\mathbf q$?

**Solution.** Describe the loop by the azimuth $\varphi$. It is mapped to itself by $R$, and $h$ does not vanish on it. By part (a), $h(\varphi+2\pi/n)=e^{2\pi iJ/n}h(\varphi)$, so the continuous phase satisfies

$$\eta(\varphi+2\pi/n)-\eta(\varphi)=\frac{2\pi J}{n}+2\pi p .$$

The integer $p$ cannot jump as $\varphi$ varies, so it is constant. A full turn consists of $n$ such steps:

$$2\pi W=n\left(\frac{2\pi J}{n}+2\pi p\right)\quad\Rightarrow\quad \chi=J+np .$$

The ratio thus fixes the charge modulo $n$. The argument also holds for a larger rotation-invariant closed surface, provided that it is free of nodes and that $g=0$ cuts it in one loop around the axis, with $g>0$ above. It then gives the total charge enclosed.

The order of the bands matters: exchanging the roles of $a$ and $b$ inverts the ratio and changes $J$ to $-J$.

## (d) Which charge is realized when no coefficient is fine-tuned?

**Solution.** Use $q_\pm=q_x\pm iq_y=\rho e^{\pm i\varphi}$, which the rotation multiplies by $e^{\pm2\pi i/n}$. In the Taylor series

$$h=\sum_{r,s\ge0}c_{rs}(q_z)\,q_+^r q_-^s$$

each term acquires the factor $e^{2\pi i(r-s)/n}$. It is allowed only if $l=r-s$ equals $J$ modulo $n$. Its degree is $r+s=|l|+2\min(r,s)$, so the lowest degree is the least $|l|$ among the allowed values. Call it $L$.

*First case, $J\neq n/2$.* The least residue is unique: $l=J$ for $J<n/2$ and $l=J-n$ for $J>n/2$. The leading term is $c\,\rho^Le^{il\varphi}$, with $c$ its coefficient at $q_z=0$. On the surface $g=0$, where $q_z=O(\rho^2)$, everything else is bounded by $K\rho^{L+1}$ for some constant $K$, within some radius $\rho_0$. Thus

$$h=c\,\rho^Le^{il\varphi}(1+\epsilon),\qquad |\epsilon|\le K\rho/|c| .$$

For $0<\rho<\min(\rho_0,|c|/K)$ the factor $1+\epsilon$ has positive real part. It cannot wind, and $h$ cannot vanish. The node is therefore isolated, and $\chi=l$.

*Second case, $J=n/2$.* The values $l=+n/2$ and $l=-n/2$ have equal degree:

$$h\simeq A q_+^{n/2}+B q_-^{n/2}.$$

If $|A|>|B|$, factor out the first term:

$$h\simeq Aq_+^{n/2}\left(1+\frac BA e^{-in\varphi}\right).$$

The bracket has positive real part and does not wind, so $\chi=+n/2$. If $|B|>|A|$, the same step with the second term factored out gives $\chi=-n/2$. The leading part is at least $\big||A|-|B|\big|\rho^{n/2}$, so higher terms are again harmless at small $\rho$. The ratio $-1$ fixes the magnitude and leaves the sign to the coefficients, since $e^{i\pi}=e^{-i\pi}$.

If no symmetry besides the rotation constrains the pair, the possible charges are:

- $C_2$: $J=1$ gives $\pm1$.
- $C_3$: $J=1,2$ give $+1,-1$.
- $C_4$: $J=1,2,3$ give $+1,\ \pm2,\ -1$.
- $C_6$: $J=1,\dots,5$ give $+1,\ +2,\ \pm3,\ -2,\ -1$.

Within this generic two-band case, charge two needs a fourfold or sixfold axis, and charge three needs a sixfold axis. A larger charge brings a softer in-plane coupling, $|h|\propto\rho^{|\chi|}$, while the relative dispersion along the axis stays linear.

The list was tested on random polynomials through fourth order, made symmetric by averaging over the rotations. The allowed monomials were not put in by hand. The flux was computed from the eigenvectors on a sphere of radius 0.02 in model units. For $J=n/2$, cases with $\big||A|-|B|\big|<0.1(|A|+|B|)$ were left out, because a finite sphere does not resolve the sign change. Every computed charge agreed with the rule, and both signs occurred for each $J=n/2$.

## (e) Can a fourfold axis carry charge three after all?

Take $J=1$, $g=q_z$ and $h=\varepsilon q_++\beta q_-^3$, with $\varepsilon,\beta>0$.

**Solution.** Both terms are allowed, since $1$ and $-3$ agree modulo 4. Near the axis the linear term dominates, and $\chi=+1$. Further nodes lie at $q_z=0$, where $\varepsilon q_+=-\beta q_-^3$. Comparing moduli and phases gives

$$\rho^2=\frac{\varepsilon}{\beta},\qquad e^{4i\varphi}=-1 ,$$

which is four points, at $\varphi=\pi/4+m\pi/2$. Around one of them

$$\delta h=\varepsilon\,\delta q_++3\beta q_-^2\,\delta q_- ,\qquad |3\beta q_-^2|=3\varepsilon>\varepsilon .$$

The $\delta q_-$ term dominates, so each of these nodes has charge $-1$. The total is $1-4=-3$, which equals $1$ modulo 4, as part (c) requires. For $\varepsilon=0.01$ and $\beta=1$ the four nodes lie at radius $0.1$, and the computed fluxes are $+1$ on the axis, $-1$ at each satellite and $-3$ in total.

At $\varepsilon=0$ the five nodes merge into one of charge $-3$. This requires a complex coefficient to vanish that the rotation does not force to vanish. A measurement too coarse to resolve the radius $\sqrt{\varepsilon/\beta}$ would see the total, not the charge of the axial node.

An additional symmetry can also force $|A|=|B|$ when $J=n/2$. A mirror plane containing the axis does this, and so does inversion combined with time reversal in a crystal without spin-orbit coupling. The crossing then lies on a line of nodes, and no charge is defined for it.

The rule also loses its basis if an additional symmetry removes a leading coefficient, or removes the relative slope $v$. In the latter case $g$ need not change sign across the node, and the loop used in part (b) need not exist.

## (f) Find the node and its charge in a lattice model.

Consider a tetragonal lattice with equal spacing $c=1$ nm along all axes. Let $x,y,z$ stand for $ck_x,ck_y,ck_z$, and take

$$g=t(\cos Q-\cos z)+t_p(2-\cos x-\cos y),$$
$$h=D_1(\cos y-\cos x)+iD_2\sin x\sin y,\qquad d_0=t_0(\cos Q-\cos z),$$

with $Q=\pi/3$, $t=t_p=0.2$ eV, $t_0=0.05$ eV, $D_1=0.2$ eV and $D_2=0.1$ eV.

**Solution.** A quarter turn sends $(x,y)$ to $(-y,x)$, which changes $h$ to $-h$. Hence $u_b/u_a=-1$ and $J=2$.

The function $h$ vanishes only if $\cos x=\cos y$ and $\sin x\sin y=0$, that is, at $(0,0)$ or $(\pi,\pi)$. At $(\pi,\pi)$, $g\ge0.2(0.5-1)+0.8=0.7$ eV, so there is no node. At $(0,0)$, $g=0$ gives $z=\pm Q$. The upper node is at $k_z=1.047\ \mathrm{nm^{-1}}$, where the band slopes are

$$(t_0\pm t)\,c\sin Q=0.2165\ \text{and}\ -0.1299\ \mathrm{eV\,nm}.$$

For small $q_x,q_y$, $h\simeq\tfrac12D_1c^2(q_x^2-q_y^2)+iD_2c^2q_xq_y$. Insert $q_x^2-q_y^2=(q_+^2+q_-^2)/2$ and $q_xq_y=(q_+^2-q_-^2)/(4i)$:

$$A=\frac{c^2}{4}(D_1+D_2)=0.075\ \mathrm{eV\,nm^2},\qquad B=\frac{c^2}{4}(D_1-D_2)=0.025\ \mathrm{eV\,nm^2}.$$

Since $|A|>|B|$, the charge is $+2$, and the flux computed on a sphere of radius $0.1\ \mathrm{nm^{-1}}$ agrees. At $q_x=0.3\ \mathrm{nm^{-1}}$, $q_y=0$, the quadratic form exceeds the lattice value of $h$ by 0.75 %.

A second view comes from planes of fixed $k_z$. The computed Chern number of the lower band is $-2$ at $k_z=0$ and $0$ at $k_z=\pi/c$. Flux through the side faces between these planes cancels by periodicity, so the node between them emits $0-(-2)=2$ units.

## (g) How robust is this double charge?

Consider first a real constant $\delta=5$ meV added to $h$, and then a remote band $r$ at energy $\Delta=0.5$ eV above the node, with $\langle r|H|a\rangle=\langle b|H|r\rangle=Pq_-$ to leading order.

**Solution.** *Broken fourfold symmetry.* The constant is even under a half turn and odd under a quarter turn, so it reduces $C_4$ to $C_2$. The $C_2$ eigenvalue ratio is $(-1)^2=1$, and by part (a) the axial crossing loses its protection. To second order

$$h=(A+B)(q_x^2-q_y^2)+2i(A-B)q_xq_y+\delta .$$

It vanishes at $q_x=0$ and

$$q_y=\pm\sqrt{\frac{\delta}{A+B}}=\pm\sqrt{\frac{0.005}{0.1}}\ \mathrm{nm^{-1}}=\pm0.2236\ \mathrm{nm^{-1}}.$$

The full lattice model gives $\pm0.2241\ \mathrm{nm^{-1}}$, with $k_z$ lowered to $1.018\ \mathrm{nm^{-1}}$ by the $t_p$ term. The computed charge of each node is $+1$. The double charge has split without loss, and a gap of $2\delta=10$ meV opens at the old node.

*Remote band.* The fourfold symmetry remains, because two steps with eigenvalue ratio $-i$ give $-1$. For states near the node energy, eliminating $r$ to second order adds $(Pq_-)(Pq_-)/(0-\Delta)$ to $h$, so

$$B\to B-\frac{P^2}{\Delta}.$$

The sign of $\chi$ reverses when $P^2/\Delta-B=A$, that is, at

$$P=\sqrt{\Delta(A+B)}=\sqrt{0.5\times0.1}\ \mathrm{eV\,nm}=0.224\ \mathrm{eV\,nm}.$$

Diagonalizing the three-band model at fixed $\Delta$ gives charge $+2$ at $P=0.10$ and $0.21$ eV nm and $-2$ at $0.24$ eV nm. The eigenvalue ratio is the same throughout, so it cannot determine this sign. Only the charge of the axial node reverses. The change of four units is carried by four simple nodes related by the rotation, and their direction depends on terms beyond leading order. For a flat remote band and the lattice coupling $P(\sin x-i\sin y)/c$, four nodes of charge $+1$ move out as $P$ passes the critical value. At $P=0.24$ eV nm one of them lies at $k_x=0.54$, $k_y=0$, $k_z=0.87\ \mathrm{nm^{-1}}$, and the total $-2+4=+2$ is conserved. If that coupling is multiplied by $3-\cos x-\cos y$, which leaves its leading form unchanged, four nodes of charge $-1$ move in instead, and the conserved local total is $2-4=-2$.

*Temperature.* At 20 K, $k_BT=1.72$ meV. At fixed $k_z$ and along $q_x$, both $g$ and $h$ equal $0.1q_x^2$ (in eV, with $q_x$ in $\mathrm{nm^{-1}}$). Half the band splitting is therefore $0.141q_x^2$, which reaches $k_BT$ at $0.110\ \mathrm{nm^{-1}}$. For these parameters this is about half the displacement of the split nodes. Smearing does not alter the charge of a given Hamiltonian, but it limits how closely the node can be resolved.

**Relation to a real material.** The parameters are round values in the rough regime of ferromagnetic HgCr$_2$Se$_4$: a cell near 1 nm and, in band calculations that find the bands inverted, an inversion taken here as 0.2 eV. Such calculations predict double Weyl nodes when the magnetization lies along a fourfold axis. The nodes exist only if the bands of the real compound are inverted, which the model assumes and does not show. That axis is a screw axis, which part (a) covers. The model replaces the spinel lattice by a simple one, so its slopes and coefficients are not predictions for the compound. It also differs in parity. In those calculations the two inverted bands have opposite parity, so $h$ must be odd in $\mathbf k$, while the model's $h$ is even. Multiplying $h$ by $\sin z$ keeps the charge $+2$ of the upper node but closes the gap on a ring in the plane $k_z=0$, so the Chern number found for that plane in part (f) belongs to the model only. Strain that makes the two in-plane crystal axes unequal, or magnetization tilted off the fourfold axis, breaks the assumed symmetry; a pure stretch along that axis does not. For the real constant $\delta=5$ meV, a size assumed here and not measured, the model nodes move in the plane by about $0.22\ \mathrm{nm^{-1}}$. An imaginary constant of the same size would move them by about $0.32\ \mathrm{nm^{-1}}$. A tilted magnetization also breaks the half turn, which allows terms linear in $q_x,q_y$ in $h$. The nodes can then shift by unequal amounts, and there can be more than two of them. With the model's $A$ and $B$, a term $\lambda q_-$ with $\lambda=0.02$ eV nm gives one node of charge $-1$ and three of charge $+1$, with the total still $+2$. If the linear terms grow as the tilt angle and the constant as its square, the shifts are proportional to the angle. For a small constant of given phase, with $A$ and $B$ fixed, the shift grows as $\sqrt{|\delta|}$, so even a weak perturbation can matter.

The computed values are collected in the numerical output.

## Numbers as computed

```
charge of H = +k.sigma: 1
charges found in random symmetric models:
  C2, J = 1: charge [-1, 1]
  C3, J = 1: charge [1]
  C3, J = 2: charge [-1]
  C4, J = 1: charge [1]
  C4, J = 2: charge [-2, 2]
  C4, J = 3: charge [-1]
  C6, J = 1: charge [1]
  C6, J = 2: charge [2]
  C6, J = 3: charge [-3, 3]
  C6, J = 4: charge [-2]
  C6, J = 5: charge [-1]
largest |charge| for each n: {2: 1, 3: 1, 4: 2, 6: 3}
least axis gap, equal eigenvalues: 3.826 (model units)
C4, J=1, epsilon=0.01, beta=1.0: ring radius 0.100
  axis 1, satellites [-1, -1, -1, -1], total -3
  charge at epsilon = 0: -3
cell 1.0 nm; t_axis 0.2, t_plane 0.2, t_tilt 0.05 eV
D1 0.2, D2 0.1 eV; inversion at zone centre 0.200 eV
node at kz = 1.0472 1/nm; C4 ratio lower/upper above it -1
axis slopes: rising 0.2165, falling -0.1299 eV nm
tilt ratio 0.250 (below 1: not overtilted along axis)
A = 0.0750, B = 0.0250 eV nm^2; node charge 2
Chern number of plane kz=0: -2; kz=pi/cell: 0
C4-breaking term 5.0 meV: charges [1, 1]
  ky = +-0.2241 1/nm (estimate 0.2236)
  common kz = 1.0181 1/nm; enclosing charge 2
  splitting at old node 10.0 meV
remote band at 0.5 eV; reversal at P = 0.2236 eV nm
  P = 0.10 eV nm: changed B 0.0050 eV nm^2, charge 2
  P = 0.21 eV nm: changed B -0.0632 eV nm^2, charge 2
  P = 0.24 eV nm: changed B -0.0902 eV nm^2, charge -2
kT at 20 K: 1.723 meV
half splitting equals kT at qx = 0.1104 1/nm
quadratic form too large by 0.75 % at qx=0.3 1/nm
```
